# Electron Capture at a Dislocation with a Charge-Dependent Barrier: a numerical check

```python
"""Logarithmic filling of a dislocation whose capture barrier rises with charge.

Result under test: for a barrier phi = phi_a + beta*lam the line charge is
    lam(t) = lam0*log(exp(lam1/lam0) + t/t0),   lam0 = kT/beta,
    t0 = lam0*exp(phi_a/kT)/(sigma*v*n*sites),
as long as emission and exhaustion of sites are negligible.
lam: captured electrons per nm of line; lam1: its value at the pulse start;
sites: capture sites per nm; n: free electron density; sigma: cross-section;
v: mean thermal speed. Internal units: nm, eV, s, K.
The barrier slope beta comes from a row of electrons screened by donors.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import exp1, digamma, k0, k1

# Round model parameters and rough typical silicon values
temperature = 200.0
donors = 1e15 * 1e-21          # nm^-3
sites = 0.5                    # nm^-1
sigma = 1e-15 * 1e14           # nm^2
trap_depth = 0.45              # eV below the local band edge
line_density = 1e7 * 1e-14     # nm^-2
eps_r, mass_c, mass_dos = 11.7, 0.26, 1.08
mobility = 3000.0              # cm^2/(V s)
lam_ref = 0.15                 # nm^-1, where the tangent is taken

kT = sc.k * temperature / sc.e
speed = np.sqrt(8 * sc.k * temperature / (np.pi * mass_c * sc.m_e)) * 1e9
n_band = 2 * (mass_dos * sc.m_e * sc.k * temperature
              / (2 * np.pi * sc.hbar**2))**1.5 * 1e-27
coul = sc.e / (2 * np.pi * eps_r * sc.epsilon_0) * 1e9     # eV nm
site_rate = sigma * speed * donors                         # s^-1
emission = sigma * speed * n_band * np.exp(-trap_depth / kT)


def screening_radius(lam):
    return np.sqrt(lam / (np.pi * donors))


def core_radius(lam):
    return np.exp(-np.euler_gamma) / (2 * lam)


def row_barrier(lam):
    """Barrier at a vacant midpoint; zero when the charges are isolated."""
    lam = max(lam, 1e-9)
    ratio = screening_radius(lam) / core_radius(lam)
    return max(0.0, coul * lam * (np.log(ratio) - 0.5))


def row_slope(lam):
    return coul * (np.log(screening_radius(lam) / core_radius(lam)) + 1)


beta = row_slope(lam_ref)
phi_a = row_barrier(lam_ref) - beta * lam_ref
lam0 = kT / beta
t0 = lam0 * np.exp(phi_a / kT) / (site_rate * sites)


def linear_barrier(lam):
    return phi_a + beta * lam


def log_law(t, start=0.0):
    return lam0 * np.log(np.exp(start / lam0) + t / t0)


def fill(times, barrier, finite_sites, emit, start=0.0):
    """Integrate the rate equation with log(time) as the variable."""
    def rhs(s, y):
        lam = y[0]
        free = sites - lam if finite_sites else sites
        rate = site_rate * free * np.exp(-barrier(lam) / kT) - emit * lam
        return [np.exp(s) * rate]
    s_eval = np.log(np.asarray(times, float))
    sol = solve_ivp(rhs, (np.log(1e-17), s_eval[-1]), [start],
                    method="LSODA", t_eval=s_eval, rtol=1e-9, atol=1e-12)
    assert sol.success
    return sol.y[0]


pulses = np.array([1e-6, 1e-5, 1e-4, 1e-3])

# Logarithmic law against the integrated rate equation, two starting charges
early = np.array([1e-11, 1e-9, 1e-7, 1e-5, 1e-3])
for start in (0.0, 0.03):
    numeric = fill(early, linear_barrier, False, 0.0, start)
    assert np.allclose(numeric, log_law(early, start), rtol=1e-5, atol=1e-8)

# Finite number of sites: time as a difference of exponential integrals
lam_sat = fill(pulses, linear_barrier, True, 0.0)
t_formula = (t0 / lam0 * sites * np.exp(sites / lam0)
             * (exp1((sites - lam_sat) / lam0) - exp1(sites / lam0)))
assert np.allclose(t_formula, pulses, rtol=1e-4)

# Row of point charges against a smooth finite line at the core radius
half = 200000
row_sum = 2 * np.sum(1 / (np.arange(half) + 0.5))
assert abs(row_sum - 2 * np.arcsinh(half / core_radius(1.0))) < 1e-6

# Barrier by quadrature of the screened field, slope by finite differences


def barrier_quad(lam):
    # variable x = log(r); field times r is integrated
    f = lambda x: coul * (lam - np.pi * donors * np.exp(2 * x))
    return quad(f, np.log(core_radius(lam)), np.log(screening_radius(lam)))[0]


for lam in (0.08, 0.15, 0.22):
    assert abs(barrier_quad(lam) / row_barrier(lam) - 1) < 1e-3
    d = 1e-3
    fd = (barrier_quad(lam + d) - barrier_quad(lam - d)) / (2 * d)
    assert abs(fd / row_slope(lam) - 1) < 1e-3

# General slope law for the curved barrier with finite sites
t_mid = 3e-5
lam_mid = fill([t_mid], row_barrier, True, 0.0)[0]
slope_num = t_mid * site_rate * (sites - lam_mid) * np.exp(
    -row_barrier(lam_mid) / kT)
h1 = row_slope(lam_mid) / kT + 1 / (sites - lam_mid)
h2 = 1.5 * coul / lam_mid / kT + 1 / (sites - lam_mid)**2
slope_formula = (1 + h2 / h1**2) / h1
assert abs(slope_num / slope_formula - 1) < 5e-3   # next order is dropped

# Full rate equation; its end point against Fermi occupation
full = fill(np.append(pulses, 1e4), row_barrier, True, emission)
fermi_depth = kT * np.log(n_band / donors)


def fermi_gap(lam):
    level_depth = trap_depth - row_barrier(lam)
    return lam / sites - 1 / (1 + np.exp((fermi_depth - level_depth) / kT))


lam_eq = brentq(fermi_gap, 0.01, 0.499)
assert abs(full[-1] / lam_eq - 1) < 1e-4
full = full[:-1]
law = log_law(pulses)
assert np.max(np.abs(law / full - 1)) < 0.10
slope_full = (full[-1] - full[0]) / 3
slope_law = lam0 * np.log(10)
assert abs(slope_full / slope_law - 1) < 0.15

# Thermal smearing of the screening edge: Poisson-Boltzmann equation
debye = np.sqrt(kT / (2 * np.pi * coul * donors))
r_in = 1.0


def pb_inner(strength, count=3000):
    """Reduced potential at r_in for a line of reduced strength."""
    x = np.linspace(np.log(r_in), np.log(15 * debye), count)
    h = x[1] - x[0]
    w = (np.exp(x) / debye)**2
    u = np.zeros(count)
    for _ in range(100):
        res = np.zeros(count)
        res[1:-1] = (u[:-2] - 2 * u[1:-1] + u[2:]) / h**2
        res[0] = 2 * (u[1] - u[0]) / h**2 + 2 * strength / h
        res[:-1] -= w[:-1] * (1 - np.exp(-u[:-1]))
        res[-1] = u[-1]
        band = np.zeros((3, count))
        band[0, 1:] = 1 / h**2
        band[0, 1] = 2 / h**2
        band[1] = -2 / h**2 - w * np.exp(-u)
        band[1, -1] = 1.0
        band[2, :-1] = 1 / h**2
        band[2, -2] = 0.0
        step = solve_banded((1, 1), band, -res)
        u = u + step
        if np.max(np.abs(step)) < 1e-8:
            return u[0]
    raise RuntimeError("Poisson-Boltzmann iteration did not converge")


z = r_in / debye
assert abs(pb_inner(1e-4) / (1e-4 * k0(z) / (z * k1(z))) - 1) < 1e-3


def pb_barrier(lam):
    a = coul * lam
    return kT * pb_inner(a / kT) + a * np.log(r_in / core_radius(lam))


dl = 0.02
phi_pb = pb_barrier(lam_ref)
beta_pb = (pb_barrier(lam_ref + dl) - pb_barrier(lam_ref - dl)) / (2 * dl)

# Tunnelling near the barrier top, along the plane midway between electrons.
# Confinement along the line is left out, so the rate factor and the charge
# shift come out too large.
kappa_unit = np.sqrt(2 * mass_c * sc.m_e * sc.e) / sc.hbar * 1e-9
n_half = np.arange(2000) + 0.5


def potential_drop(rho):
    """Fall of the row potential from the axis, in units of coul*lam."""
    rho = np.atleast_1d(rho)[:, None]
    return np.sum(1 / n_half - 1 / np.sqrt(n_half**2 + rho**2), axis=1)


assert abs(potential_drop(3.0)[0] - np.log(3 / core_radius(1.0))) < 1e-4


def tunnel_gain(lam):
    r = np.linspace(0, 60, 1501)
    drop = coul * lam * potential_drop(lam * r)
    below = np.linspace(0, 0.09, 181)
    action = np.array([trapezoid(kappa_unit * np.sqrt(
        np.clip(e - drop, 0, None)), r) for e in below])
    return 1 + trapezoid(np.exp(below / kT - 2 * action), below) / kT


def site_factor(lam):
    """Mean Boltzmann factor of all positions relative to the midpoint."""
    u = (np.arange(4000) + 0.5) / 4000
    extra = -digamma(u) - digamma(1 - u) + 2 * digamma(0.5)
    return np.mean(np.exp(-0.5 * coul * lam * extra / kT))


gain, factor = tunnel_gain(lam_ref), site_factor(lam_ref)


def slope_change(func):
    """Relative change of the slope caused by a charge-dependent factor."""
    dlog = np.log(func(lam_ref + dl) / func(lam_ref - dl)) / (2 * dl)
    return 1 / (1 - lam0 * dlog) - 1


# Supply of electrons by diffusion compared with capture at the core.
# The mean free path (about 80 nm) far exceeds the distance over which the
# barrier falls by kT near the core (about 1 nm), so diffusion overestimates
# the supply; a ballistic estimate gives a ratio of about 2 %.
diffusion = mobility * kT * 1e14
r_c, r_s = core_radius(lam_ref), screening_radius(lam_ref)


def uphill(x):
    r = np.exp(x)
    u = coul * lam_ref * (np.log(r_s / r) - 0.5 + r**2 / (2 * r_s**2))
    return np.exp(u / kT)


supply = 2 * np.pi * diffusion / quad(uphill, np.log(r_c), np.log(r_s))[0]
demand = sigma * speed * sites * np.exp(-row_barrier(lam_ref) / kT)


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("temperature", temperature, "K")
show("thermal energy kT", kT * 1e3, "meV")
show("donor density = free electron density", donors * 1e21, "cm^-3")
show("capture site density", sites, "nm^-1")
show("capture cross-section", sigma * 1e-14, "cm^2")
show("trap depth below local band edge", trap_depth, "eV")
show("dislocation density", line_density * 1e14, "cm^-2")
show("relative permittivity", eps_r)
show("conductivity mass", mass_c, "electron masses")
show("density-of-states mass", mass_dos, "electron masses")
show("mobility", mobility, "cm^2/(V s)")
show("mean thermal speed", speed * 1e-7, "cm/s")
show("band density of states N_C", n_band * 1e21, "cm^-3")
show("fill time of a site without barrier", 1e9 / site_rate, "ns")
show("e^2/(2 pi eps)", coul, "eV nm")
show("reference charge for tangent", lam_ref, "nm^-1")
show("screening radius R at reference", r_s, "nm")
show("core radius r_e at reference", r_c, "nm")
show("barrier at reference", row_barrier(lam_ref), "eV")
show("barrier slope beta", beta, "eV nm")
show("tangent intercept phi_a", phi_a, "eV")
show("charge scale lam0", lam0, "nm^-1")
show("time scale t0", t0 * 1e9, "ns")
show("law: slope per decade", slope_law, "nm^-1")
show("full equation: mean slope per decade", slope_full, "nm^-1")
for t, a, b in zip(pulses, law, full):
    print(f"pulse {t*1e6:.0f} us: law {a:.4f}, full {b:.4f} nm^-1")
show("law: trapped density per decade", line_density * slope_law * 1e21,
     "cm^-3")
show("full: trapped density after 1 ms", line_density * full[-1] * 1e21,
     "cm^-3")
show("full: barrier after 1 ms", row_barrier(full[-1]), "eV")
show("sites only, linear barrier: charge after 1 ms", lam_sat[-1], "nm^-1")
show("slope test: charge at 30 us", lam_mid, "nm^-1")
show("slope test: d lam/d ln t, numerical", slope_num, "nm^-1", ".5f")
show("slope test: d lam/d ln t, formula", slope_formula, "nm^-1", ".5f")
show("slope test: kT/(d phi/d lam) alone", kT / row_slope(lam_mid),
     "nm^-1", ".5f")
show("emission rate", emission, "s^-1")
show("Fermi level depth in bulk", fermi_depth, "eV")
show("mean-field equilibrium charge", lam_eq, "nm^-1")
show("law reaches mean-field equilibrium charge at", t0 * np.expm1(lam_eq / lam0), "s")
show("Debye length", debye, "nm")
show("Poisson-Boltzmann barrier at reference", phi_pb, "eV")
show("Poisson-Boltzmann barrier slope", beta_pb, "eV nm")
show("smeared edge: slope change from a coarse difference", 100 * (beta / beta_pb - 1), "%", ".2f")
show("tunnelling: rate factor without confinement along line", gain)
show("tunnelling: charge shift without confinement along line", lam0 * np.log(gain), "nm^-1")
show("tunnelling: slope change for one isotropic mass", 100 * slope_change(tunnel_gain), "%", ".2f")
show("unequal sites (equally spaced row, classical carrier): rate factor", factor)
show("unequal sites (equally spaced row, classical carrier): charge shift", lam0 * np.log(factor), "nm^-1")
show("unequal sites (equally spaced row, classical carrier): slope change", 100 * slope_change(site_factor),
     "%", ".2f")
show("capture demand / diffusion supply (supply overestimated)", demand / supply)
show("bulk electrons removed at reference",
     100 * line_density * lam_ref / donors, "%")
print("verified")
```

Running it gives:

```
temperature: 200 K
thermal energy kT: 17.23 meV
donor density = free electron density: 1e+15 cm^-3
capture site density: 0.5 nm^-1
capture cross-section: 1e-15 cm^2
trap depth below local band edge: 0.45 eV
dislocation density: 1e+07 cm^-2
relative permittivity: 11.7
conductivity mass: 0.26 electron masses
density-of-states mass: 1.08 electron masses
mobility: 3000 cm^2/(V s)
mean thermal speed: 1.723e+07 cm/s
band density of states N_C: 1.533e+19 cm^-3
fill time of a site without barrier: 58.04 ns
e^2/(2 pi eps): 0.2461 eV nm
reference charge for tangent: 0.15 nm^-1
screening radius R at reference: 218.5 nm
core radius r_e at reference: 1.872 nm
barrier at reference: 0.1573 eV
barrier slope beta: 1.418 eV nm
tangent intercept phi_a: -0.05538 eV
charge scale lam0: 0.01216 nm^-1
time scale t0: 0.05674 ns
law: slope per decade: 0.02799 nm^-1
full equation: mean slope per decade: 0.02753 nm^-1
pulse 1 us: law 0.1188, full 0.1134 nm^-1
pulse 10 us: law 0.1468, full 0.1426 nm^-1
pulse 100 us: law 0.1748, full 0.1700 nm^-1
pulse 1000 us: law 0.2028, full 0.1960 nm^-1
law: trapped density per decade: 2.799e+12 cm^-3
full: trapped density after 1 ms: 1.96e+13 cm^-3
full: barrier after 1 ms: 0.2249 eV
sites only, linear barrier: charge after 1 ms: 0.1972 nm^-1
slope test: charge at 30 us: 0.1559 nm^-1
slope test: d lam/d ln t, numerical: 0.01190 nm^-1
slope test: d lam/d ln t, formula: 0.01186 nm^-1
slope test: kT/(d phi/d lam) alone: 0.01204 nm^-1
emission rate: 1.209 s^-1
Fermi level depth in bulk: 0.1661 eV
mean-field equilibrium charge: 0.2353 nm^-1
law reaches mean-field equilibrium charge at: 0.01453 s
Debye length: 105.6 nm
Poisson-Boltzmann barrier at reference: 0.1683 eV
Poisson-Boltzmann barrier slope: 1.436 eV nm
smeared edge: slope change from a coarse difference: -1.24 %
tunnelling: rate factor without confinement along line: 2.532
tunnelling: charge shift without confinement along line: 0.01129 nm^-1
tunnelling: slope change for one isotropic mass: 15.80 %
unequal sites (equally spaced row, classical carrier): rate factor: 0.3677
unequal sites (equally spaced row, classical carrier): charge shift: -0.01216 nm^-1
unequal sites (equally spaced row, classical carrier): slope change: -3.12 %
capture demand / diffusion supply (supply overestimated): 0.0001239
bulk electrons removed at reference: 1.5 %
verified
```
